# Do unequal copper and tin fluxes in Cu3Sn guarantee Kirkendall voids?

**Question**

A solder joint on copper is aged at 150 °C, and a Cu3Sn layer grows between the copper and the Cu6Sn5. Copper diffuses through Cu3Sn much faster than tin, so more atoms leave the copper side than arrive there. The difference must be made up by vacancies flowing towards the copper. My estimate for a 2 µm layer is that these vacancies, if collected, would make about 100 nm of empty space in 100 h. Doesn't this mean that voids must form at the Cu/Cu3Sn interface? If not, where do the vacancies go?

**Answer**

No. Your estimate counts the vacancies that arrive, but a void needs them to accumulate. If dislocations, grain boundaries or interfaces absorb them, lattice planes disappear on the copper side and others are built on the tin side. The crystal drifts and no empty space is left. Whether a void can nucleate depends on the vacancy supersaturation, which needs its own balance.

**The vacancy flux**

Let $x$ run from Cu6Sn5 at $0$ to copper at $L$. Let $s=c_V/c_{V,\rm eq}$ be the vacancy concentration relative to local equilibrium, so that the vacancy chemical potential is $kT\ln s$. I assume one vacancy population, constant atomic volume $\Omega$, and constant tracer diffusivities $D_{\rm Cu}$, $D_{\rm Sn}$ measured at $s=1$. Correlation between jumps is left out at first.

An atom moves by exchanging places with a vacancy, so it is driven by the difference of their chemical potentials, and its mobility is proportional to $s$:

$$J_i=-\frac{sX_iD_i}{\Omega}\frac{d}{dx}\left(\frac{\mu_i}{kT}-\ln s\right).$$

Write $m=\mu_{\rm Cu}/kT$. With the tiny vacancy term neglected, the Gibbs–Duhem relation is $\tfrac34\mu_{\rm Cu}'+\tfrac14\mu_{\rm Sn}'=0$, so $\mu_{\rm Sn}'/kT=-3m'$. Since $s(\ln s)'=s'$,

$$J_{\rm Cu}=-\frac{3D_{\rm Cu}}{4\Omega}(sm'-s'),\qquad
J_{\rm Sn}=\frac{D_{\rm Sn}}{4\Omega}(3sm'+s').$$

Sites are conserved in each exchange, hence $J_V=-(J_{\rm Cu}+J_{\rm Sn})$. Collecting terms and setting $r=D_{\rm Sn}/D_{\rm Cu}$,

$$J_V=K(a\,sm'-s'),\quad K=\frac{3D_{\rm Cu}+D_{\rm Sn}}{4\Omega},\quad a=\frac{3(1-r)}{3+r}.$$

The first term is the Kirkendall drive and the second is back-diffusion of vacancies. The magnitude of the equilibrium vacancy concentration, which is poorly known, has dropped out. Its variation across the layer has not: it is hidden in the assumption of constant diffusivities.

**The sinks and the drift**

Sinks pull $s$ towards 1. In the steady state

$$J_V'=-K\frac{s-1}{\ell^2},\quad J_V(L)=K\frac{s(L)-1}{\lambda},\quad J_V(0)=K\frac{1-s(0)}{\lambda}.$$

A small $\ell$ means efficient sinks inside the layer, and a small $\lambda$ means efficient interfaces. Where $s<1$ the same defects emit vacancies.

In the frame with no net volume flow, lattice motion at velocity $v$ must cancel the net atomic flux: $J_{\rm Cu}+J_{\rm Sn}+v/\Omega=0$. Therefore

$$v=\Omega J_V ,$$

directed towards the copper. When vacancies vanish at sinks, a marker moves at this speed relative to both ends of the couple, provided all phases have the same atomic volume. Vacancies that condense into voids remove no lattice planes. The marker then still moves away from the tin end, where planes are built, but it does not approach the copper end, and the sample swells by the void volume.

**How large is the supersaturation?**

Cu3Sn has nearly fixed composition, so the copper density $3/(4\Omega)$ cannot change. Copper conservation then gives $(J_{\rm Cu}+3v/4\Omega)'=0$, or $J_{\rm Cu}'=-\tfrac34J_V'$. Likewise $J_{\rm Sn}'=-\tfrac14J_V'$. The combination $\tfrac14J_{\rm Cu}-\tfrac34J_{\rm Sn}$ is therefore uniform. Inserting the fluxes and dividing by $-3D_{\rm Cu}/16\Omega$,

$$(1+3r)sm'-(1-r)s'=j=\text{constant}.$$

Solve this for $sm'$ and insert it in $J_V$:

$$\frac{J_V}{K}=q-\beta s',\qquad q=\frac{aj}{1+3r},$$

$$\beta=1-\frac{3(1-r)^2}{(3+r)(1+3r)}=\frac{16r}{(3+r)(1+3r)}.$$

The last step uses $(3+r)(1+3r)-3(1-r)^2=16r$. The sink equation becomes $\beta s''=(s-1)/\ell^2$. For equal interfaces the excess is odd about the middle of the layer:

$$s-1=w\,\frac{\sinh[(x-L/2)/\delta]}{\sinh(L/2\delta)},\qquad \delta=\ell\sqrt\beta .$$

At $x=L$ the interface condition reads $q-(\beta w/\delta)\coth(L/2\delta)=w/\lambda$. Since $\beta/\delta=\sqrt\beta/\ell$,

$$w=\frac{q}{1/\lambda+(\sqrt\beta/\ell)\coth(L/2\delta)} .$$

It remains to find $q$. Let $M=m(L)-m(0)$. Dividing the equation for $j$ by $s$, integrating over the layer and multiplying by $a/(1+3r)$ gives

$$aM=q\int_0^L\frac{dx}{s}+(1-\beta)\ln\frac{s(L)}{s(0)} .$$

For efficient sinks $s\approx1$, so $q\approx aM/L$. As $\lambda\to0$, the excess $w$ goes to zero while the drift tends to $\Omega KaM/L$. The atomic fluxes remain unequal: with $s'\approx0$ their ratio is $|J_{\rm Cu}/J_{\rm Sn}|=1/r$. Unequal fluxes and a near-equilibrium vacancy concentration are thus compatible.

**What if the sinks are poor?**

There is an upper bound that does not need equal interfaces or uniform sinks. It requires constant $r$ and a copper potential that stays between its two end values. Define

$$S(x)=e^{a[m(x)-m(0)]}\ge1,\qquad s=Sy .$$

Because $S'=am'S$, the flux becomes $J_V=-KSy'$.

Suppose $y>1$ on some interval, taken as wide as possible. There $s>1$, so sinks can only remove vacancies and $J_V$ cannot increase with $x$. At the left end, either $y$ rises through 1, which gives $J_V\le0$, or the end is $x=0$, where the interface law also gives $J_V\le0$. At the right end the same reasoning gives $J_V\ge0$. A non-increasing flux can satisfy both only if it is zero throughout, and then $y$ is constant. A constant above 1 cannot join $y=1$ at an interior end, so the interval is the whole layer. But then $s>1$ everywhere, and any active sink would produce a flux. Hence, if a sink or source acts anywhere,

$$s\le e^{aM}.$$

With no sink at all, $J_V=0$ and $s=CS$. If the layer began with average $s=1$, then $C\le1$ and the bound still holds.

I tested $s\le S$ numerically on three uneven arrangements, with $z=x/L$, and it held at every computed point:

- $L^2/\ell^2=200e^{-[(z-0.2)/0.1]^2}$, both interfaces blocked;
- $L^2/\ell^2=50e^{-[(z-0.8)/0.1]^2}$, $L/\lambda=5$ on the tin side, copper side blocked;
- $L^2/\ell^2=5(1+\sin12z)$, $L/\lambda=0.2$ on the tin side and 3 on the copper side.

The bound is reached when the tin side supplies vacancies and there is no other sink. The steady flux is then zero, the source condition gives $s(0)=1$, and $s(L)=e^{aM}$. Zero vacancy flux means $J_{\rm Cu}=-J_{\rm Sn}$. In this limit the largest supersaturation comes with *equal* and opposite atomic fluxes: the accumulated vacancies have stopped the Kirkendall effect.

**Numbers for your layer**

I take rough typical values: $T=423$ K, $L=2$ µm, $D_{\rm Cu}=3\times10^{-19}$ m²/s, $r=0.05$, and formation energies of −8.0 (Cu3Sn) and −7.2 (Cu6Sn5) kJ per mole of atoms. Pure copper sets $\mu_{\rm Cu}=0$ at $x=L$. At the other side, equilibrium of 9 Cu + Cu6Sn5 → 5 Cu3Sn requires

$$\mu_{\rm Cu}=\frac{20(-8.0)-11(-7.2)}{9}=-8.98\ \text{kJ/mol}.$$

Dividing by $RT$ gives $M=2.55$. With $a=0.934$, $aM=2.385$ and the bound is $s\le10.9$. The drift for perfect sinks is 0.98 nm/h, or 98 nm in 100 h at fixed thickness. That is your 100 nm, now as lattice displacement. With the real atomic volumes (densities 8.96, 8.9 and 8.3 g/cm³ for Cu, Cu3Sn and Cu6Sn5) and no flux through Cu6Sn5, the same fluxes move a marker about 76 nm towards the copper end and 65 nm away from the tin end. The difference between the two is the reaction shrinkage.

Four arrangements, with all other inputs fixed, give the following. The pore radius is explained below.

| Sinks | $s$ at Cu side | Mid-layer drift (nm/h) | Mid-layer flux ratio, Cu to Sn | Pore radius (nm) |
|---|---|---|---|---|
| A: $\ell=100$ nm, $\lambda=10$ nm | 1.011 | 0.98 | 20 | 440 |
| B: $\ell=100$ nm, blocked interfaces | 1.21 | 0.84 | 20 | 25 |
| C: $\ell=2000$ nm, blocked interfaces | 1.81 | 0.08 | 2.8 | 8 |
| D: source at tin side only | 10.9 | 0 | 1 | 2.1 |

For A, $\beta=0.228$ and $\coth(L/2\delta)\approx1$. In µm⁻¹, $q\approx2.385/2=1.19$, and the denominator is $100+4.8$. This gives $w=0.011$. From A to C the sinks weaken, so the supersaturation rises. The drift falls because the logarithm in the equation for $aM$ then takes a growing share of the driving force. In C the term $-\beta s'$ also opposes the flux at mid-layer.

**Is this enough to nucleate a void?**

Consider a lens-shaped void on an interface, made of two spherical caps of radius $R$. Let $\gamma$ be the surface energy, taken equal on both sides, and $\gamma_b$ the energy of the interface it replaces. Force balance at the rim gives $c=\cos\theta=\gamma_b/2\gamma$. The caps have area $4\pi R^2(1-c)$, the removed disc has area $\pi R^2(1-c^2)$, and the volume is $\tfrac43\pi R^3F$ with $F=(2-3c+c^3)/2$. The net surface energy is

$$4\pi R^2\gamma(1-c)-2\gamma c\,\pi R^2(1-c^2)=4\pi R^2\gamma F .$$

Each vacancy that condenses releases $kT\ln s$, so

$$E=F\left[4\pi R^2\gamma-\frac{4\pi R^3}{3\Omega}kT\ln s\right].$$

Setting $dE/dR=0$ gives the critical radius, and inserting it gives the barrier:

$$R^*=\frac{2\gamma\Omega}{kT\ln s},\qquad E^*=\frac{16\pi\gamma^3\Omega^2F}{3(kT\ln s)^2}.$$

Take $\gamma=1$ J/m², $\gamma_b=0.5$ J/m² and $\Omega=0.0144$ nm³, again rough. Then $c=0.25$ and $F=0.63$. Even at the upper bound, $s=10.9$, the barrier is about $1900\,kT$.

What barrier could be crossed? For one void per µm² in 1000 h, I multiply the number of interface sites, the rate at which vacancies reach a critical nucleus, and the time. The rate is estimated as $sD_{\rm Cu}/\Omega^{2/3}$ times the number of surface sites, $4\pi R^{*2}/\Omega^{2/3}$. With $s$ and $R^*$ taken at the bound, the logarithm of the product is about 43, so the barrier must not exceed about $43\,kT$. Since $E^*\propto1/(\ln s)^2$, a clean interface would need

$$\ln s\approx2.385\sqrt{1940/42.6}=16.1,$$

or $s\sim10^7$. Re-evaluating the arrival rate at such a large $s$ raises the allowed barrier to about $51\,kT$ and lowers the requirement to roughly $2\times10^6$, which does not change the conclusion. The critical radius would then be 0.3 nm, where a continuum surface energy is no longer reliable. The figure shows the size of the gap and is not a usable threshold.

**When voids can still form**

At the bound, nucleation becomes possible if $F$ falls to 0.014. The work of adhesion, $2\gamma-\gamma_b=2\gamma(1-c)$, must then drop from 1.5 to about 0.2 J/m² at fixed $\gamma$. The critical lens would then be only about 0.4 nm thick, so this figure too is only a rough indication. This route also needs $\gamma_b$ to rise to 1.8 J/m², whereas segregating impurities lower interface energies. If $\gamma_b$ stays at 0.5 J/m² instead, $\gamma$ must fall to about 0.4 J/m², a work of adhesion of about 0.3 J/m². Still, an interface weakened by impurities could open where a clean one would not.

Existing pores need no nucleation. A gas-free, unstressed pore grows if its radius exceeds $R^*$, the last column of the table. Efficient sinks raise this size but do not forbid growth. The table ignores the pores themselves, which are sinks and lower $s$. As a rough estimate, let $n$ pores of radius $R$ per unit area act as $1/\lambda\approx2\pi Rn\beta$ on the copper side. One 50 nm pore per µm² then collects under 1 nm of empty space per 100 h in case B. With an efficient source at the tin side and no other sink it collects about 40 nm at the initial rate. Tension matters here: 100 MPa adds $\sigma\Omega/kT=0.25$ to $\ln s$, far more than the 0.011 of case A, and lowers the critical radius there from 440 to about 19 nm. At the bound it lowers the clean-interface barrier only by the factor $(2.385/2.632)^2=0.82$.

**How close is this to a real joint?**

The temperature and thickness suit an aged solder joint, but the diffusivities, energies and sink lengths are rough. Voiding in real joints does depend strongly on how the copper was plated, which is compatible with a role for impurities but does not prove it. One assumption likely to fail is the clean, stress-free interface, with the consequences just given. Other corrections are these:

- Setting $D_{\rm Sn}=0$ and raising $M$ by 20% moves the bound from 10.9 to 21. Opposite errors of 1 kJ per mole of atoms in the two formation energies would shift $M$ by 38% and give at most 34. Both are still far below $10^7$.
- In a random-alloy estimate with correlation factor 0.78, the drift rises by a factor 1.28 in case A and about 1.25 in case B, the flux ratio of 20 becomes about 28, and $a$ is unchanged. Cu3Sn is ordered, so this estimate is only indicative.
- In an ordered compound the equilibrium copper-vacancy fraction can vary as $e^{-m}$, a factor of about 13 across the layer. If both diffusivities vary in this way at fixed $r$, $\ell$ and $\lambda$, the values of $s$ in A, B and C become 1.05, 1.8 and 4.2, and the pore radii about 97, 8 and 3.4 nm. The bound is unchanged.
- At the initial rate the layer would grow by about 260 nm in 100 h, or 13% of its thickness, so the fixed-thickness drift is approximate. This assumes no flux through Cu6Sn5; an equal interdiffusion flux there would cut the growth to about 120 nm.
- For an assumed equilibrium vacancy fraction of $10^{-4}$, vacancies relax in about 0.9 h if an efficient source acts at one side, short compared with 100 h. A weak source is slower. In case D the mean excess is 4.9 and the supply is below $K/\lambda$, so filling the layer takes at least $2.4\,\lambda/L$ hours.
- Forming Cu3Sn from copper and Cu6Sn5 shrinks the material by roughly 4 to 5%, depending on the densities used. If this is constrained, it is a separate source of stress.
- A current of $10^4$ A/cm², with effective charge 10 and resistivity 9 µΩ cm, changes the driving force $M=2.55$ by about 0.005, with a sign set by the current direction. This covers only the Cu3Sn layer, not electromigration in the solder.

The smooth sink term is also crude. In cases A and B the excess decays over $\delta=48$ nm, while spherical grains with the same sink strength would be about 370 nm across. Their $s$ values near the interface are therefore estimates, and the spacing of individual boundaries would matter. Between a blocked interface and the nearest boundary parallel to it, $J_V=0$ and $s'=q/\beta$, so the distance to that boundary takes the place of $\delta$. For 185 nm at each side, the 1.21 of case B becomes about 1.6.

So a marker that approaches the copper end of the couple shows that vacancies have been absorbed, and a flux difference shows that they are being supplied. To predict voids you also need the sink efficiency, the interface adhesion, the stress and the pores already present. The numerical output lists most of the values used here.

## Values computed for the example and the checks

```
temperature: 423 K; kT: 0.0365 eV
layer thickness: 2.0 um
D_Cu (rough): 3.0e-19 m2/s; D_Sn/D_Cu (rough): 0.05
formation energy Cu3Sn (rough): -8.0 kJ/mol atoms
formation energy Cu6Sn5 (rough): -7.2 kJ/mol atoms
Cu chemical potential at Cu6Sn5 side: -8.98 kJ/mol
M: 2.553; a: 0.9344; a*M: 2.385; beta: 0.2281
upper bound of supersaturation ratio s: 10.86
largest s in three uneven-sink tests: 4.37
good bulk sink length: 100 nm
weak bulk sink length: 2000 nm
good interface absorption length: 10 nm
grain size matching good bulk sinks: 370 nm
decay length for good bulk sinks: 48 nm
drift limit for perfect sinks: 0.982 nm/h
A: good interfaces and grains; B: good grains only
C: weak bulk sinks only; D: source at Sn side, no other sink
A: s at Cu side 1.0113; central drift 0.975 nm/h; |J_Cu/J_Sn| 20.00; critical pore radius 438.9 nm
B: s at Cu side 1.2143; central drift 0.843 nm/h; |J_Cu/J_Sn| 20.00; critical pore radius 25.4 nm
C: s at Cu side 1.8076; central drift 0.076 nm/h; |J_Cu/J_Sn| 2.80; critical pore radius 8.3 nm
D: s at Cu side 10.8621; central drift 0.000 nm/h; |J_Cu/J_Sn| 1.00; critical pore radius 2.1 nm
case A excess from first-order formula: 0.01138
void thickness if all vacancies condensed, 100 h at fixed L: 98 nm
atomic volume (rough): 0.0144 nm3
surface energy (rough): 1.0 J/m2
clean interface energy (rough): 0.5 J/m2
clean-interface shape factor: 0.633
clean-interface barrier at the bound: 1940 kT
clean-interface barrier in case A: 8.74e+07 kT
allowed barrier, one void per um2 in 1000 h: 42.6 kT
needed ln(s) at clean interface: 16.1
needed s at clean interface: 9.9e+06
critical radius at needed s: 0.31 nm
shape factor needed at the bound: 0.0139
adhesion work, clean interface: 1.50 J/m2
adhesion work permitting voids at the bound: 0.20 J/m2
neglected: 100 MPa tension, stress*volume/kT: 0.247
neglected: electromigration at 1e4 A/cm2, energy/kT: 0.0049
neglected: correlation factor 0.78 multiplies drift by 1.28, exponent a unchanged
neglected: reaction shrinkage (rough): 4.1 percent
neglected: layer growth in 100 h, initial rate: 264 nm
neglected: vacancy relaxation, site fraction 1e-4: 0.86 h
bound if D_Sn = 0 and M is 20 percent larger: 21.4
```
